# Low-temperature Fermi-energy slope of half-compensated shallow donors: a program that tests the result

```python
# RESULT UNDER TEST: with N_A = N_D/2 and donor spin degeneracy two, the
# isolated-donor Fermi energy in freeze-out is E_F = E_D - k T ln 2, so its
# slope relative to the conduction-band edge is -k ln 2.
# Symbols: N_D, N_A donor and acceptor densities; E_D donor level;
# binding = E_c - E_D; u = (E_F - E_D)/(k T); x = n/N_A; n electron density.
# Energies are in eV from the conduction-band edge, densities in m^-3.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

kB = const.k / const.e
LN2 = np.log(2.0)

# Rough typical parameters for phosphorus and boron in silicon
N_D = 1e12 * 1e6
N_A = N_D / 2
binding = 0.045
acceptor_binding = 0.045
gap = 1.17
m_long, m_trans, valleys = 0.98, 0.19, 6
mass_ratio = valleys**(2 / 3) * (m_long * m_trans**2)**(1 / 3)
mass = mass_ratio * const.m_e
eps_r = 11.7
T0 = 15.0

u_grid = np.linspace(0.0, 8.0, 801)
du = u_grid[1] - u_grid[0]


def electron_density(EF, T):
    """Fermi-Dirac integral over the parabolic density of states."""
    eta = EF / (kB * T)
    y = u_grid**2
    integrand = 2 * y * np.exp(-y) / (1 + np.exp(eta - y))
    integral = du * (integrand.sum() - 0.5 * (integrand[0] + integrand[-1]))
    dos = (2 * mass / const.hbar**2)**1.5 / (2 * np.pi**2)
    return dos * (const.k * T)**1.5 * np.exp(eta) * integral


def solve_u(T, ratio=0.5):
    """Solve neutrality numerically; ratio is N_A/N_D."""
    kT = kB * T

    def charge(u):
        EF = -binding + u * kT
        EA = -gap + acceptor_binding
        filled_acceptors = ratio * N_D / (1 + 4 * np.exp((EA - EF) / kT))
        ionised_donors = N_D / (1 + 2 * np.exp(u))
        return electron_density(EF, T) + filled_acceptors - ionised_donors
    return brentq(charge, -30.0, (binding - 0.001) / kT,
                  xtol=1e-13, rtol=1e-14, maxiter=1000)


def numerical_slope(T, ratio=0.5):
    """d(E_F - E_c)/dT in units of k, by central difference."""
    h = 1e-4 * T
    return ((T + h) * solve_u(T + h, ratio)
            - (T - h) * solve_u(T - h, ratio)) / (2 * h)


def band_density(T):
    return 2 * (2 * np.pi * mass * const.k * T / const.h**2)**1.5


def free_fraction(T):
    r = band_density(T) * np.exp(-binding / (kB * T)) / (2 * N_A)
    return 2 * r / (1 + r + np.sqrt((1 + r)**2 + 4 * r))


def derived_slope(T):
    x = free_fraction(T)
    activated = 2 * x * (1.5 + binding / (kB * T)) / (1 + 2 * x - x * x)
    return -(LN2 + 2 * np.arctanh(x) + activated)


# Freeze-out law at several compensation ratios
for ratio in (0.1, 1 / 3, 0.5, 0.8):
    expected = np.log((1 - ratio) / (2 * ratio))
    assert abs(numerical_slope(10.0, ratio) - expected) < 1e-6

# Finite-temperature energy, electron density and slope,
# with only the ground state of the neutral donor
for T in (15.0, 26.0, 35.0, 40.0):
    x = free_fraction(T)
    u = solve_u(T)
    assert abs(u + LN2 + 2 * np.arctanh(x)) < 1e-6
    n_numeric = electron_density(-binding + u * kB * T, T)
    assert abs(n_numeric / (x * N_A) - 1) < 1e-5
    assert abs(numerical_slope(T) / derived_slope(T) - 1) < 1e-5


# Explicit donor states: empty, up, down, doubly occupied
def half_filled_u(repulsion, T):
    def excess(u):
        weights = np.array([1.0, np.exp(u), np.exp(u),
                            np.exp(2 * u - repulsion / (kB * T))])
        return weights @ np.array([0, 1, 1, 2]) / weights.sum() - 0.5
    return brentq(excess, -10, 5, xtol=1e-13)


repulsion = 0.043
u_repulsive = half_filled_u(repulsion, T0)
u_free_pair = half_filled_u(0.0, T0)
assert abs(u_repulsive + LN2) < 1e-9
assert abs(u_free_pair + np.log(3)) < 1e-9


# Entropy derivative from counting arrangements and spins
def entropy(sites, electrons):
    return (gammaln(sites + 1) - gammaln(electrons + 1)
            - gammaln(sites - electrons + 1) + electrons * LN2)


sites = 100000
for ratio in (0.3, 0.5, 0.8):
    electrons = round((1 - ratio) * sites)
    dS = (entropy(sites, electrons + 1) - entropy(sites, electrons - 1)) / 2
    assert abs(-dS - numerical_slope(10.0, ratio)) < 1e-4
    if ratio == 0.5:
        entropy_slope = -dS

# Without acceptors, and with double occupation of donors excluded,
# the Fermi level approaches the middle of the binding energy
EF_uncomp = -binding + kB * T0 * solve_u(T0, 0.0)
EF_uncomp_formula = (-binding / 2 + kB * T0 / 2
                     * np.log(N_D / (2 * band_density(T0))))
assert abs(EF_uncomp - EF_uncomp_formula) < 1e-7
EF_cold = -binding + kB * 2.0 * solve_u(2.0, 0.0)
assert abs(EF_cold + binding / 2) < abs(EF_uncomp + binding / 2)
assert abs(EF_cold + binding / 2) < 0.002

# Symmetric static broadening, standard deviation two kT
nodes, weights = np.polynomial.hermite.hermgauss(80)
site_levels = 2 * np.sqrt(2) * nodes
site_weights = weights / np.sqrt(np.pi)


def broadened_u(ratio):
    def excess(u):
        ionised = 1 / (1 + 2 * np.exp(u - site_levels))
        return site_weights @ ionised - ratio
    return brentq(excess, -20, 20, xtol=1e-12)


broad_half = broadened_u(0.5)
broad_shift = broadened_u(0.2) - np.log(0.8 / 0.4)
assert abs(broad_half + LN2) < 1e-8
assert abs(broad_shift) > 0.1

# Temperature at which the slope is 10 percent beyond its limit, with only
# the donor ground state; excited valley-orbit states lower this temperature
T_limit = brentq(lambda T: derived_slope(T) + 1.1 * LN2, 15, 40)
assert abs(numerical_slope(T_limit) / (-LN2) - 1.1) < 1e-4

# Excited valley-orbit states: rough energies and spin-valley counts
level_1, level_2 = 0.012, 0.013


def valley_energy(T):
    g = (2 + 6 * np.exp(-level_1 / (kB * T))
         + 4 * np.exp(-level_2 / (kB * T)))
    return -kB * T * np.log(g)


h = 0.01
valley_slope = (valley_energy(T0 + h) - valley_energy(T0 - h)) / (2 * h)
valley_percent = 100 * (valley_slope / (-kB * LN2) - 1)


# Debye estimate of the impurity charge correlation energy, in eV
def debye_values(T):
    step = 1e-4
    plus = N_D / (1 + 2 * np.exp(-LN2 + step))
    minus = N_D / (1 + 2 * np.exp(-LN2 - step))
    response = (minus - plus) / (2 * step * const.k * T)
    eps = eps_r * const.epsilon_0
    kappa = np.sqrt(const.e**2 * response / eps)
    return kappa, const.e * kappa / (8 * np.pi * eps)


kappa, debye_shift = debye_values(T0)
debye_slope = (debye_values(T0 + h)[1] - debye_values(T0 - h)[1]) / (2 * h)
debye_percent = 100 * debye_slope / (-kB * LN2)
coupling = 2 * debye_shift / (kB * T0)
assert coupling < 0.2
assert abs(valley_percent) < 5 and abs(debye_percent) < 5

# Rough capture coefficient and the resulting times
capture = 1e-6 * 1e-6
emission_density = band_density(T0) * np.exp(-binding / (kB * T0)) / 2
capture_time = 1 / (capture * N_A)
emission_time = 1 / (capture * emission_density)

u0 = solve_u(T0)
EF0 = -binding + kB * T0 * u0
print(f"Donor density: {N_D/1e6:.2e} cm^-3")
print(f"Acceptor density: {N_A/1e6:.2e} cm^-3")
print(f"Donor binding energy, rough: {1e3*binding:.1f} meV")
print(f"Acceptor binding energy, rough: {1e3*acceptor_binding:.1f} meV")
print(f"Band gap, rough: {gap:.2f} eV")
print(f"Longitudinal, transverse mass: {m_long:.2f}, {m_trans:.2f} m_e")
print(f"Density-of-states mass, {valleys} valleys: {mass_ratio:.3f} m_e")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Example temperature: {T0:.1f} K")
print(f"Thermal energy kT: {1e3*kB*T0:.4f} meV")
print(f"Conduction-band density N_c: {band_density(T0)/1e6:.3e} cm^-3")
print(f"ln 2: {LN2:.6f}")
print(f"Limiting slope -k ln 2: {-1e6*kB*LN2:.3f} microeV/K")
print(f"Limiting slope in SI: {-const.k*LN2:.4e} J/K")
print(f"Numerical slope: {1e6*kB*numerical_slope(T0):.3f} microeV/K")
print(f"E_F - E_D: {1e3*kB*T0*u0:.4f} meV")
print(f"E_F - E_c: {1e3*EF0:.4f} meV")
print(f"Free-electron density: {electron_density(EF0,T0)/1e6:.3e} cm^-3")
print(f"n/N_A: {free_fraction(T0):.3e}")
print("Donor ground state only: T (K) | E_F-E_D (meV) | slope (microeV/K) | n/N_A")
for T in (10, 15, 20, 25, 30, 35, 40):
    print(f"{T:3d} | {1e3*kB*T*solve_u(T):.4f} | "
          f"{1e6*kB*numerical_slope(T):.3f} | {free_fraction(T):.3e}")
print(f"Slope 10 percent beyond limit, donor ground state only, at: {T_limit:.2f} K")
print("Compensation ratio | slope/k at 10 K")
for ratio in (0.1, 1 / 3, 0.5, 0.8):
    print(f"{ratio:.4f} | {numerical_slope(10.0, ratio):.5f}")
print(f"Slope/k from entropy count: {entropy_slope:.6f}")
print(f"Repulsion used for second electron: {1e3*repulsion:.1f} meV")
print(f"(E_F-E_D)/kT with that repulsion: {u_repulsive:.6f}")
print(f"(E_F-E_D)/kT with zero repulsion: {u_free_pair:.6f}")
print(f"No acceptors or double occupation, E_F-E_c at 15 K: {1e3*EF_uncomp:.3f} meV")
print(f"No acceptors or double occupation, E_F-E_c at 2 K: {1e3*EF_cold:.3f} meV")
print(f"Broadened levels, ratio 0.5, (E_F-E_D)/kT: {broad_half:.6f}")
print(f"Broadening shift at ratio 0.2: {broad_shift:.4f} kT")
print(f"Valley-orbit energies: {1e3*level_1:.1f}, {1e3*level_2:.1f} meV")
print(f"Valley-orbit change of slope size at example temperature: {valley_percent:.2f} percent")
print(f"Debye screening length: {1e9/kappa:.1f} nm")
print(f"Debye energy estimate: {1e3*debye_shift:.4f} meV")
print(f"Debye coupling e^2 kappa/(4 pi eps kT): {coupling:.4f}")
print(f"Debye change of slope size: {debye_percent:.2f} percent")
print(f"Capture coefficient, rough: {capture*1e6:.1e} cm^3/s")
print(f"Free-electron capture time: {capture_time:.2e} s")
print(f"Donor emission time: {emission_time:.2e} s")
print("done: every assertion held")
```

Running it gives:

```
Donor density: 1.00e+12 cm^-3
Acceptor density: 5.00e+11 cm^-3
Donor binding energy, rough: 45.0 meV
Acceptor binding energy, rough: 45.0 meV
Band gap, rough: 1.17 eV
Longitudinal, transverse mass: 0.98, 0.19 m_e
Density-of-states mass, 6 valleys: 1.084 m_e
Relative permittivity: 11.7
Example temperature: 15.0 K
Thermal energy kT: 1.2926 meV
Conduction-band density N_c: 3.166e+17 cm^-3
ln 2: 0.693147
Limiting slope -k ln 2: -59.731 microeV/K
Limiting slope in SI: -9.5699e-24 J/K
Numerical slope: -59.731 microeV/K
E_F - E_D: -0.8960 meV
E_F - E_c: -45.8960 meV
Free-electron density: 1.203e+02 cm^-3
n/N_A: 2.406e-10
Donor ground state only: T (K) | E_F-E_D (meV) | slope (microeV/K) | n/N_A
 10 | -0.5973 | -59.731 | 3.609e-18
 15 | -0.8960 | -59.731 | 2.406e-10
 20 | -1.1946 | -59.742 | 2.231e-06
 25 | -1.4958 | -62.054 | 5.771e-04
 30 | -1.9137 | -137.111 | 2.355e-02
 35 | -3.5207 | -567.277 | 2.327e-01
 40 | -7.6433 | -1051.791 | 6.423e-01
Slope 10 percent beyond limit, donor ground state only, at: 26.15 K
Compensation ratio | slope/k at 10 K
0.1000 | 1.50408
0.3333 | 0.00000
0.5000 | -0.69315
0.8000 | -2.07944
Slope/k from entropy count: -0.693147
Repulsion used for second electron: 43.0 meV
(E_F-E_D)/kT with that repulsion: -0.693147
(E_F-E_D)/kT with zero repulsion: -1.098612
No acceptors or double occupation, E_F-E_c at 15 K: -31.134 meV
No acceptors or double occupation, E_F-E_c at 2 K: -23.391 meV
Broadened levels, ratio 0.5, (E_F-E_D)/kT: -0.693147
Broadening shift at ratio 0.2: 0.8422 kT
Valley-orbit energies: 12.0, 13.0 meV
Valley-orbit change of slope size at example temperature: 0.55 percent
Debye screening length: 1828.4 nm
Debye energy estimate: 0.0337 meV
Debye coupling e^2 kappa/(4 pi eps kT): 0.0521
Debye change of slope size: 1.88 percent
Capture coefficient, rough: 1.0e-06 cm^3/s
Free-electron capture time: 2.00e-06 s
Donor emission time: 8.31e+03 s
done: every assertion held
```
